# How far does Schwinger's interpolation for pair production deviate?: verification in Python

```python
"""
Test of Schwinger's interpolation for the order-alpha correction to
virtual photon -> fermion pair (+ photon), with rate = Born*(1 + alpha*f(beta)):
  f_S = pi/(2 beta) - (3+beta)/4 * (pi/2 - 3/(4 pi)).
The exact f is built as virtual + soft + hard radiation:
  pi*f = V + H + 2 K ln(beta^2) + integral_0^{beta^2} (h(x) - 2K/x) dx.
Symbols: s = squared mass of the virtual photon, m = fermion mass, r = m^2/s,
beta = sqrt(1-4r), L = ln((1+beta)/(1-beta)), K = (1+beta^2)L/(2 beta) - 1,
x = 2*(photon energy)/sqrt(s), lam = photon mass used as infrared regulator.
V is the vertex part with lam^2 set to s, H the finite part of the soft
integral, h the photon spectrum in units alpha/pi. Units with s = 1 unless
a momentum test states otherwise.
"""
import numpy as np
from scipy.constants import fine_structure as alpha
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import spence

pi = np.pi
NODES, WEIGHTS = np.polynomial.legendre.leggauss(100)


def gauss(fun, lo, hi):
    """Gauss-Legendre integral; the end points may be complex."""
    half = (hi - lo) / 2
    return half * np.sum(WEIGHTS * fun((hi + lo) / 2 + half * NODES))


def li2(z):
    """Real part of the dilogarithm for real z."""
    if z > 1:
        return pi**2 / 3 - np.log(z)**2 / 2 - spence(1 - 1 / z)
    return spence(1 - z)


def basics(beta):
    r = (1 - beta**2) / 4
    L = 2 * np.arctanh(beta)
    return r, L, (1 + beta**2) * L / (2 * beta) - 1


def eta_integrals(beta):
    """Integrals over eta in (-1,1) of ln|q|, PV 1/q, PV ln|q|/q, q=eta^2-beta^2."""
    lm, lp = np.log(1 - beta), np.log(1 + beta)
    i_log = 2 * ((1 - beta) * lm + (1 + beta) * lp - 2)
    i_pole = (lm - lp) / beta
    l2b = np.log(2 * beta)
    i_mix = ((lm**2 - lp**2) / 2 + lp * (lm - l2b) - lm * (lp - l2b)
             + li2((1 + beta) / (2 * beta))
             - li2(-(1 - beta) / (2 * beta))) / beta
    return i_log, i_pole, i_mix


def f1_bracket(beta):
    """Re F1 in units alpha/(4 pi), with lam^2 = s."""
    r = basics(beta)[0]
    i_log, i_pole, i_mix = eta_integrals(beta)
    return (np.log(4 * r) - i_log / 2
            + 4 * (1 - 2 * r) * (i_mix / 2 - (np.log(2) + 1) * i_pole)
            + 4 * r * i_pole + (1 - 2 * r) * pi**2 / beta
            + 2 * np.log(r) - 6)


def soft_finite(beta):
    """H, integrated in the rapidity y with beta*v = tanh(y)."""
    r, L, K = basics(beta)
    Y = L / 2

    def integrand(y):
        v = np.tanh(y) / beta
        g = ((1 + beta**2) * 2 * y / np.tanh(y)
             - 2 * (1 - beta**2) * np.cosh(y)**2)
        return (v**2 * g - 2 * K) * beta / (4 * r * np.sinh(Y - y) * np.sinh(Y + y))
    return gauss(integrand, 0, Y)


def spectrum(x, pair_beta, pair_log, beta):
    """h(x); pair_beta is the fermion velocity in the pair rest frame."""
    r = basics(beta)[0]
    bracket = (2 * (1 - 2 * r) * pair_log / x - 2 * pair_log
               - 2 * pair_beta * (1 - x) / x)
    return (x * (pair_log - pair_beta) / (1 + 2 * r) + bracket) / beta


def hard_finite(beta):
    r, L, K = basics(beta)
    Y = L / 2

    def integrand(y):
        x = 4 * r * np.sinh(Y - y) * np.sinh(Y + y)
        h = spectrum(x, np.tanh(y), 2 * y, beta)
        return (h - 2 * K / x) * 4 * r * np.sinh(2 * y)
    return gauss(integrand, 0, Y)


def parts(beta):
    r, L, K = basics(beta)
    return (f1_bracket(beta) / 2, -3 * r * L / (beta * (1 + 2 * r)),
            soft_finite(beta), 2 * K * np.log(beta**2), hard_finite(beta))


def f_exact(beta):
    return sum(parts(beta)) / pi


def f_schwinger(beta):
    return pi / (2 * beta) - (3 + beta) / 4 * (pi / 2 - 3 / (4 * pi))


def f_compact(beta):
    """Compact dilogarithm form, used only as a cross-check."""
    L = np.log((1 + beta) / (1 - beta))
    p = (1 - beta) / (1 + beta)
    A = ((1 + beta**2) * (4 * li2(p) + 2 * li2(-p)
                          - 3 * np.log(2 / (1 + beta)) * L - 2 * np.log(beta) * L)
         - 3 * beta * np.log(4 / (1 - beta**2)) - 4 * beta * np.log(beta))
    P = (33 + 22 * beta**2 - 7 * beta**4) / 24
    Q = (5 - 3 * beta**2) / 4
    return (A / beta + (P * L / beta + Q) / (1 - beta**2 / 3)) / pi


# ---------- Dirac-matrix tests of the squared amplitudes ----------
sig = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
zero, one2, one4 = np.zeros((2, 2)), np.eye(2), np.eye(4)
gam = [np.block([[one2, zero], [zero, -one2]]).astype(complex)]
gam += [np.block([[zero, a], [-a, zero]]) for a in sig]
metric = np.array([1.0, -1.0, -1.0, -1.0])


def dot(a, b):
    return np.sum(metric * a * b)


def slash(a):
    return sum(metric[i] * a[i] * gam[i] for i in range(4))


def on_shell(vec, mass):
    return np.array([np.sqrt(mass**2 + np.dot(vec, vec)), *vec])


def radiation_T(a, b, s, m2):
    return (a / b + b / a + 2 * (s + 2 * m2)
            * ((s - 2 * m2) / (a * b) - 1 / a - 1 / b - m2 / a**2 - m2 / b**2))


rng = np.random.default_rng(4)
m = 1.0
for trial in range(3):
    p1, p2 = (on_shell(rng.normal(size=3), m) for _ in range(2))
    k = on_shell(rng.normal(size=3), 0.0)
    a, b = 2 * dot(p1, k), 2 * dot(p2, k)
    total = p1 + p2 + k
    left, right = slash(p1) + m * one4, slash(p2) - m * one4
    explicit = 0
    for mu in range(4):
        for nu in range(4):
            amp = (gam[nu] @ (slash(p1 + k) + m * one4) @ gam[mu] / a
                   - gam[mu] @ (slash(p2 + k) - m * one4) @ gam[nu] / b)
            bar = gam[0] @ amp.conj().T @ gam[0]
            explicit += metric[mu] * metric[nu] * np.trace(left @ amp @ right @ bar)
    formula = 8 * radiation_T(a, b, dot(total, total), m**2)
    assert abs(explicit - formula) < 1e-9 * (1 + abs(formula))

    # interference weights of F1, F2 and the vertex numerator without loop momentum
    q = p1 + p2
    s = dot(q, q)

    def with_born(vertex):
        return -sum(metric[i] * np.trace(left @ vertex[i] @ right @ gam[i])
                    for i in range(4))
    pauli = [-(g @ slash(q) - slash(q) @ g) / (4 * m) for g in gam]
    assert abs(with_born(gam) - 4 * (s + 2 * m**2)) < 1e-9 * s
    assert abs(with_born(pauli) - 6 * s) < 1e-9 * s
    fx, fy = 0.2 + 0.1 * trial, 0.35
    fz = 1 - fx - fy
    inner1 = slash((1 - fx) * p1 + fy * p2) + m * one4
    inner2 = slash(-(1 - fy) * p2 - fx * p1) + m * one4
    numerator = [sum(metric[j] * gam[j] @ inner1 @ g @ inner2 @ gam[j]
                     for j in range(4)) for g in gam]
    c1 = -2 * ((1 - fx) * (1 - fy) * s + (1 - 4 * fz + fz**2) * m**2)
    c2 = -4 * m**2 * fz * (1 - fz)
    expected = 4 * (s + 2 * m**2) * c1 + 6 * s * c2
    assert abs(with_born(numerator) - expected) < 1e-9 * s**2

# ---------- vertex: inner parameter integral with a small photon mass ----------
r0, D0, lam2 = 0.1, 0.07, 1e-12


def inner(y):
    t = np.exp(-y)
    num = (1 - 2 * r0) * (1 - t) + t**2 * (2 * r0 - D0)
    return t**2 * num / (t**2 * D0 + lam2 * (1 - t))


numeric = sum(quad(inner, j, j + 5)[0] for j in range(0, 40, 5))
analytic = ((1 - 2 * r0) / D0 * (np.log(D0 / lam2) / 2 - 1)
            + (2 * r0 - D0) / (2 * D0))
# the neglected terms are of relative order lam = 1e-6, enhanced by 1/D0
assert abs(numeric - analytic) < 1e-3

# ---------- vertex: real part from a contour that avoids the pole ----------
for beta in (0.3, 0.6, 0.8):
    r = basics(beta)[0]

    def vertex_integrand(eta):
        D = (eta**2 - beta**2) / 4
        return (np.log(r / D) / 2 if False else (np.log(r) - np.log(D)) / 2) + (
            (1 - 2 * r) * (np.log(D) / 2 - 1) + r) / D + np.log(r) - 3
    corner = 0.5 - 0.4j
    contour = 2 * (gauss(vertex_integrand, 0, corner)
                   + gauss(vertex_integrand, corner, 1))
    assert abs(contour.real - f1_bracket(beta)) < 1e-7

# ---------- soft photons: angle and momentum integral with a photon mass ----------
beta, lam, cut = 0.8, 1e-5, 0.01
r, L, K = basics(beta)


def soft_direct(y):
    v = np.tanh(y)          # photon velocity, momentum = lam*sinh(y)
    avg = gauss(lambda c: (2 * (1 + beta**2) / (1 - (beta * v * c)**2)
                           - (1 - beta**2) / (1 - beta * v * c)**2
                           - (1 - beta**2) / (1 + beta * v * c)**2) / 2, -1, 1)
    return v**2 * avg


direct = quad(soft_direct, 0, np.arccosh(cut / lam), epsabs=1e-10)[0]
assert abs(direct - 2 * K * np.log(2 * cut / lam) - soft_finite(beta)) < 1e-5

# ---------- hard photons: spectrum from the squared amplitude ----------
for x in (0.05, 0.3, 0.6):
    vb = np.sqrt(1 - 4 * r / (1 - x))
    area = quad(lambda u: radiation_T(u, x - u, 1.0, r),
                x * (1 - vb) / 2, x * (1 + vb) / 2)[0]
    ref = area / (2 * (1 + 2 * r) * beta)
    assert abs(ref - spectrum(x, vb, 2 * np.arctanh(vb), beta)) < 1e-8 * (1 + ref)

# ---------- the complete function ----------
test_betas = (0.02, 0.1, 0.3, 0.5, 0.7, 0.8, 0.9, 0.95, 0.99)
worst = max(abs(f_exact(b) - f_compact(b)) for b in test_betas)
assert worst < 1e-8
moment = pi / 12 * gauss(np.vectorize(
    lambda b: b**2 * (3 - b**2) * f_exact(b)), 0, 1)
moment_s = pi / 12 * gauss(lambda b: b**2 * (3 - b**2) * f_schwinger(b), 0, 1)
assert abs(moment - 41 / 162) < 1e-6

b_low = 0.005
threshold_const = f_exact(b_low) - pi * (1 + b_low**2) / (2 * b_low)
assert abs(threshold_const + 4 / pi) < 1e-3      # next term is of order beta^2 ln(beta)
b_high = 1 - 1e-5
assert abs(f_exact(b_high) - 3 / (4 * pi)) < 1e-4
ell = np.log(1 / basics(b_high)[0])
assert abs(soft_finite(b_high) - (-ell**2 / 2 + ell - pi**2 / 3)) < 2e-3

# ---------- deviations ----------
grid = np.concatenate([np.geomspace(1e-3, 0.1, 200)[:-1],
                       np.linspace(0.1, 0.9995, 700)])


def difference(b):
    return f_schwinger(b) - f_exact(b)


def relative(b):
    return difference(b) / f_exact(b)


def rate_deviation(b):
    return alpha * difference(b) / (1 + alpha * f_exact(b))


def stationary(fun):
    vals = np.array([fun(b) for b in grid])
    found = []
    for i in range(1, len(grid) - 1):
        if (vals[i] - vals[i - 1]) * (vals[i + 1] - vals[i]) < 0:
            sign = -1 if vals[i] > vals[i - 1] else 1
            res = minimize_scalar(lambda b: sign * fun(b), method="bounded",
                                  bounds=(grid[i - 1], grid[i + 1]),
                                  options={"xatol": 1e-9})
            found.append((res.x, fun(res.x)))
    return vals, found


diff_vals, diff_points = stationary(difference)
rel_vals, rel_points = stationary(relative)
rate_vals, rate_points = stationary(rate_deviation)
gap = 73 / (16 * pi) - 3 * pi / 8
assert abs(difference(1e-3) - gap) < 5e-3        # linear term is about 2*beta
assert np.max(np.abs(diff_vals)) < gap
assert all(f_exact(b) > 0 for b in grid)
b_max, rel_max = max(rel_points, key=lambda t: abs(t[1]))
assert np.max(np.abs(rel_vals)) <= abs(rel_max) + 1e-10
assert abs(f_schwinger(b_max) / f_compact(b_max) - 1 - rel_max) < 1e-7
b_rate, rate_max = max(rate_points, key=lambda t: abs(t[1]))
assert np.max(np.abs(rate_vals)) <= abs(rate_max) + 1e-10
zeros = [brentq(difference, grid[i], grid[i + 1]) for i in range(len(grid) - 1)
         if diff_vals[i] * diff_vals[i + 1] < 0]

# ---------- output ----------
print(f"fine-structure constant alpha = {alpha:.9f}")
beta = 0.8
r, L, K = basics(beta)
print(f"Example beta = {beta}, r = {r:.4f}, L = {L:.6f}, K = {K:.6f}")
i_log, i_pole, i_mix = eta_integrals(beta)
print(f" eta integrals: log {i_log:.6f}, pole {i_pole:.6f}, mixed {i_mix:.6f}")
names = ("2 Re F1 (lam^2=s)", "F2 term", "soft H", "2K ln(beta^2)", "hard integral")
for name, value in zip(names, parts(beta)):
    print(f" {name} = {value:.6f} (units alpha/pi)")
print(f" sum pi*f = {pi * f_exact(beta):.6f}")
print(f" f exact = {f_exact(beta):.6f}, f_S = {f_schwinger(beta):.6f}")
print("beta, f exact, f_S, f_S - f, relative deviation in percent")
for b in (0.01, 0.05, 0.1, 0.2, 0.3, 0.4, 0.5, 0.6, 0.7, 0.8, 0.9, 0.95, 0.99):
    print(f" {b:.2f} {f_exact(b):.5f} {f_schwinger(b):.5f}"
          f" {difference(b):+.5f} {100 * relative(b):+.3f}")
print(f"threshold constant: exact -4/pi = {-4 / pi:.5f}, f_S {gap - 4 / pi:.5f}")
print(f"threshold constant from f at beta = {b_low}: {threshold_const:.5f}")
print(f"supremum of |f_S - f| (beta -> 0) = {gap:.5f}")
print(f"high-energy limit 3/(4 pi) = {3 / (4 * pi):.5f}")
for b in zeros[:4]:
    print(f"f_S = f at beta = {b:.5f}")
for b, value in diff_points[:4]:
    print(f"stationary f_S - f = {value:+.6f} at beta = {b:.4f}")
for b, value in rel_points[:5]:
    print(f"stationary relative deviation = {100 * value:+.4f} % at beta = {b:.4f}")
print(f"MAXIMAL relative deviation = {100 * rel_max:+.4f} % at beta = {b_max:.4f}")
print(f" there sqrt(s)/(2m) = {1 / np.sqrt(1 - b_max**2):.4f},"
      f" f = {f_exact(b_max):.5f}, f_S = {f_schwinger(b_max):.5f}")
print(f" there relative change of 1+alpha*f = {rate_deviation(b_max):.3e}")
print(f"largest relative change of 1+alpha*f = {rate_max:.3e} at beta = {b_rate:.4f}")
print(f" there pi*alpha/(2 beta) = {pi * alpha / (2 * b_rate):.4f}")
print(f"vacuum-polarization slope: exact {moment:.7f}, 41/162 = {41 / 162:.7f}")
print(f" same slope with f_S = {moment_s:.7f}")
print(f"largest |f - compact form| on test points = {worst:.1e}")
print("ALL CHECKS PASSED")
```

Output:

```
fine-structure constant alpha = 0.007297353
Example beta = 0.8, r = 0.0900, L = 2.197225, K = 1.252155
 eta integrals: log -2.527743, pole -2.746531, mixed 2.777682
 2 Re F1 (lam^2=s) = 9.181121 (units alpha/pi)
 F2 term = -0.628443 (units alpha/pi)
 soft H = -2.334860 (units alpha/pi)
 2K ln(beta^2) = -1.117641 (units alpha/pi)
 hard integral = -2.940105 (units alpha/pi)
 sum pi*f = 2.160071
 f exact = 0.687572, f_S = 0.698035
beta, f exact, f_S, f_S - f, relative deviation in percent
 0.01 155.82119 156.07725 +0.25606 +0.164
 0.05 30.20531 30.40023 +0.19492 +0.645
 0.10 14.53977 14.67561 +0.13584 +0.934
 0.20 6.73250 6.78833 +0.05584 +0.829
 0.30 4.12678 4.13704 +0.01026 +0.249
 0.40 2.80683 2.79474 -0.01209 -0.431
 0.50 1.99430 1.97604 -0.01826 -0.916
 0.60 1.43258 1.41914 -0.01345 -0.939
 0.70 1.01403 1.01184 -0.00220 -0.217
 0.80 0.68757 0.69803 +0.01046 +1.522
 0.90 0.42955 0.44657 +0.01702 +3.961
 0.95 0.32442 0.33806 +0.01364 +4.203
 0.99 0.25384 0.25793 +0.00409 +1.610
threshold constant: exact -4/pi = -1.27324, f_S -0.99905
threshold constant from f at beta = 0.005: -1.27350
supremum of |f_S - f| (beta -> 0) = 0.27419
high-energy limit 3/(4 pi) = 0.23873
f_S = f at beta = 0.33583
f_S = f at beta = 0.71688
stationary f_S - f = -0.018265 at beta = 0.4991
stationary f_S - f = +0.017023 at beta = 0.8974
stationary relative deviation = +0.9813 % at beta = 0.1330
stationary relative deviation = -1.0031 % at beta = 0.5557
stationary relative deviation = +4.3496 % at beta = 0.9337
MAXIMAL relative deviation = +4.3496 % at beta = 0.9337
 there sqrt(s)/(2m) = 2.7921, f = 0.35691, f_S = 0.37243
 there relative change of 1+alpha*f = 1.130e-04
largest relative change of 1+alpha*f = 1.196e-03 at beta = 0.0358
 there pi*alpha/(2 beta) = 0.3206
vacuum-polarization slope: exact 0.2530864, 41/162 = 0.2530864
 same slope with f_S = 0.2539448
largest |f - compact form| on test points = 4.3e-14
ALL CHECKS PASSED
```
